# Weibull Fits to Censored Oxide Breakdown Data and Discarded Survivors: a numerical check

```python
"""Weibull maximum likelihood with right-censored breakdown times.

Result under test: with F(t) = 1 - exp(-(t/eta)**beta), r failures and
n - r survivors at stop time T, the censored fit solves
  g(beta) = sum_all t^beta ln t / sum_all t^beta - 1/beta - mean_fail ln t = 0,
  eta^beta = sum_all t^beta / r.
Discarding survivors always gives a larger beta. It gives a smaller eta if at
least half the devices survive, but a LONGER projected life at failure
fractions below a crossing fraction.
Symbols: eta = characteristic life (s), beta = shape, u = (t/eta)^beta,
c = (T/eta)^beta, k and lam = shape and scale of the discarding fit in u.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.stats import weibull_min


def profile_function(beta, x_all, x_fail):
    """Return g and its derivative; x is the logarithm of scaled time."""
    weight = np.exp(beta * x_all)
    weight = weight / weight.sum()
    mean = np.dot(weight, x_all)
    variance = np.dot(weight, (x_all - mean) ** 2)
    return mean - 1 / beta - x_fail.mean(), variance + 1 / beta**2


def fit_weibull(failures, survivors):
    """Guarded Newton fit; returns beta, eta and the list of iterates."""
    times = np.concatenate([failures, survivors])
    t_max = times.max()
    x_all, x_fail = np.log(times / t_max), np.log(failures / t_max)
    low = -1 / x_fail.mean()
    high = 2 * low
    while profile_function(high, x_all, x_fail)[0] <= 0:
        high *= 2
    beta = 0.5 * (low + high)
    history = [beta]
    for _ in range(200):
        value, slope = profile_function(beta, x_all, x_fail)
        if value < 0:
            low = beta
        else:
            high = beta
        trial = beta - value / slope
        converged = abs(trial - beta) < 1e-10 * beta
        if not converged and not low < trial < high:
            trial = 0.5 * (low + high)
        beta = trial
        history.append(beta)
        if converged:
            total = np.exp(beta * x_all).sum()
            eta = t_max * (total / len(failures)) ** (1 / beta)
            return beta, eta, history
    raise RuntimeError("Weibull fit did not converge")


def log_likelihood(beta, eta, failures, survivors):
    """Likelihood from library density and survival functions."""
    return (weibull_min.logpdf(failures, beta, scale=eta).sum()
            + weibull_min.logsf(survivors, beta, scale=eta).sum())


def direct_fit(failures, survivors):
    """Two-parameter maximization that does not use the profile equation."""
    unit = failures.mean()

    def cost(q):
        return -log_likelihood(np.exp(q[0]), np.exp(q[1]),
                               failures / unit, survivors / unit)
    res = minimize(cost, [0.0, 0.0], method="Nelder-Mead",
                   options={"xatol": 1e-9, "fatol": 1e-11, "maxiter": 2000})
    return np.exp(res.x[0]), unit * np.exp(res.x[1])


def population_fit(c, keep_survivors):
    """Infinite-sample fit to unit exponential u stopped at c (v = u/c)."""
    fraction = -np.expm1(-c)
    mass = np.exp(-c) if keep_survivors else 0.0

    def integral(f):
        return quad(lambda v: f(v) * c * np.exp(-c * v), 0, 1,
                    epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    mean_log = integral(np.log) / fraction

    def equation(k):
        top = integral(lambda v: v**k * np.log(v))  # survivors have ln v = 0
        bottom = integral(lambda v: v**k) + mass
        return top / bottom - 1 / k - mean_log
    k = brentq(equation, 0.5, 2.5, xtol=1e-12)
    total = integral(lambda v: v**k) + mass
    return k, c * (total / fraction) ** (1 / k)


def life(p, beta, eta):
    return weibull_min.ppf(p, beta, scale=eta)


def crossing(beta_c, eta_c, beta_d, eta_d):
    log_t = ((beta_d * np.log(eta_d) - beta_c * np.log(eta_c))
             / (beta_d - beta_c))
    return np.exp(log_t), weibull_min.cdf(np.exp(log_t), beta_c, scale=eta_c)


# One synthetic stress test
beta_true, eta_true, stop, n = 1.5, 1.0e5, 5.0e4, 40
p_low = 1e-4
rng = np.random.default_rng(12)
sample = np.sort(np.round(eta_true * rng.weibull(beta_true, n)))
failures = sample[sample < stop]
r = len(failures)
survivors = np.full(n - r, stop)
none = np.array([])
bc, ec, history = fit_weibull(failures, survivors)
bd, ed, _ = fit_weibull(failures, none)

# Both fits against direct maximization of the likelihood
for held, result in ((survivors, (bc, ec)), (none, (bd, ed))):
    assert np.allclose(direct_fit(failures, held), result, rtol=1e-5)

# Profile slope and curvature against finite differences
x_all = np.log(np.concatenate([failures, survivors]) / stop)
x_fail = np.log(failures / stop)


def best_eta_at(beta, held):
    res = minimize_scalar(
        lambda q: -log_likelihood(beta, stop * np.exp(q), failures, held),
        bounds=(-4, 5), method="bounded", options={"xatol": 1e-9})
    return stop * np.exp(res.x), -res.fun


h = 1e-3
slope_num = (best_eta_at(1.2 + h, survivors)[1]
             - best_eta_at(1.2 - h, survivors)[1]) / (2 * h)
g_value, g_slope = profile_function(1.2, x_all, x_fail)
assert abs(slope_num + r * g_value) < 1e-3 * max(1, abs(r * g_value))
g_num = (profile_function(1.2 + h, x_all, x_fail)[0]
         - profile_function(1.2 - h, x_all, x_fail)[0]) / (2 * h)
assert abs(g_num / g_slope - 1) < 1e-4

# Scale at common fixed shape, from one-dimensional maximization
fixed_c = best_eta_at(beta_true, survivors)[0]
fixed_d = best_eta_at(beta_true, none)[0]
added = (n - r) * stop**beta_true / r
assert abs((fixed_c**beta_true - fixed_d**beta_true) / added - 1) < 1e-5
assert fixed_d < fixed_c

# Ordering and single crossing of the two fitted lines
assert n - r >= r and bd > bc and ed < stop <= ec
t_cross, p_cross = crossing(bc, ec, bd, ed)
assert abs(life(p_cross, bd, ed) / t_cross - 1) < 1e-8
for factor in (0.001, 0.1, 0.9):
    assert life(factor * p_cross, bd, ed) > life(factor * p_cross, bc, ec)
for p in p_cross + (1 - p_cross) * np.array([0.05, 0.5, 0.95]):
    assert life(p, bd, ed) < life(p, bc, ec)

# Infinite samples: censored fit is consistent, discarding fit is not
for c in (0.01, 0.1, 0.35, 1.0, 2.0, 4.0, 8.0):
    assert np.allclose(population_fit(c, True), (1, 1), atol=1e-6)
    k, lam = population_fit(c, False)
    assert k > 1 and lam < 1
golden = (1 + np.sqrt(5)) / 2
k_small, lam_small = population_fit(1e-4, False)
assert abs(k_small - golden) < 1e-3
assert abs(lam_small / 1e-4 - golden ** (-2 / golden)) < 1e-3
c_test = (stop / eta_true) ** beta_true
k, lam = population_fit(c_test, False)
bp, ep = k * beta_true, eta_true * lam ** (1 / beta_true)
_, p_cross_pop = crossing(beta_true, eta_true, bp, ep)
assert life(p_low, bp, ep) > life(p_low, beta_true, eta_true)
assert life(0.5, bp, ep) < life(0.5, beta_true, eta_true)

# A large random sample must approach the infinite-sample predictions
large = eta_true * rng.weibull(beta_true, 200000)
large_fail = large[large < stop]
large_hold = np.full(len(large) - len(large_fail), stop)
large_c = fit_weibull(large_fail, large_hold)[:2]
large_d = fit_weibull(large_fail, none)[:2]
assert np.allclose(large_c, (beta_true, eta_true), rtol=0.03)
assert np.allclose(large_d, (bp, ep), rtol=0.03)

# Repeated small tests: orderings hold sample by sample
records = []
repeats = 1000
for _ in range(repeats):
    draw = eta_true * rng.weibull(beta_true, n)
    fail = draw[draw < stop]
    if len(fail) < 2:
        continue
    hold = np.full(n - len(fail), stop)
    b1, e1, _ = fit_weibull(fail, hold)
    b2, e2, _ = fit_weibull(fail, none)
    assert b2 > b1
    if len(hold) >= len(fail):
        assert e2 < stop <= e1 * (1 + 1e-10)
    records.append((b1, e1, b2, e2, life(p_low, b1, e1), life(p_low, b2, e2)))
records = np.array(records)
medians = np.median(records, axis=0)
assert abs(medians[1] / eta_true - 1) < 0.15
optimistic = np.mean(records[:, 5] > records[:, 4])
assert optimistic > 0.5

# Few survivors: one very late survivor can reverse the order of eta
many = 100000
quantiles = -np.log1p(-(np.arange(many) + 0.5) / many)
late = np.exp(5.5)
odd_c = fit_weibull(quantiles, np.array([late]))
odd_d = fit_weibull(quantiles, none)
assert odd_c[0] < odd_d[0] and odd_c[1] < odd_d[1]

hour = constants.hour
print(f"True shape: {beta_true:.2f}; true eta: {eta_true:.0f} s")
print(f"Stop time: {stop:.0f} s; devices: {n}")
print(f"Failures: {r}; survivors: {n - r}")
print("Failure times (s):")
for start in range(0, r, 8):
    print("  " + ", ".join(f"{t:.0f}" for t in failures[start:start + 8]))
print(f"Mean of ln(t/T) over failures: {x_fail.mean():.5f}")
print(f"Lower bound on censored shape: {-1 / x_fail.mean():.5f}")
print("Newton iterates of censored shape:")
for start in range(0, len(history), 6):
    print("  " + ", ".join(f"{b:.6f}" for b in history[start:start + 6]))
print(f"Sum of (t/T)^beta over all at censored fit: "
      f"{np.exp(bc * x_all).sum():.5f}")
print(f"Censored fit: shape {bc:.4f}, eta {ec:.0f} s")
print(f"Discarding fit: shape {bd:.4f}, eta {ed:.0f} s")
print(f"Eta in hours: censored {ec / hour:.2f} h, discarding {ed / hour:.2f} h")
print(f"Eta ratio, discarding/censored: {ed / ec:.4f}")
print(f"Eta at fixed true shape: censored {fixed_c:.0f} s, "
      f"discarding {fixed_d:.0f} s")
print(f"Median life: censored {life(.5, bc, ec):.0f} s, "
      f"discarding {life(.5, bd, ed):.0f} s")
print(f"Low failure fraction: {100 * p_low:.2f} %")
print(f"Life at that fraction: censored {life(p_low, bc, ec):.1f} s, "
      f"discarding {life(p_low, bd, ed):.1f} s")
print(f"Sample crossing: time {t_cross:.1f} s, "
      f"fraction {100 * p_cross:.4f} %")
print(f"Infinite sample: c = {c_test:.5f}, "
      f"expected failed fraction {-100 * np.expm1(-c_test):.2f} %")
print(f"Infinite-sample discarding fit: k = {k:.5f}, lambda = {lam:.5f}")
print(f"  shape {bp:.4f}, eta {ep:.0f} s")
print(f"  crossing fraction {100 * p_cross_pop:.4f} %")
print(f"  median life: true {life(.5, beta_true, eta_true):.0f} s, "
      f"discarding {life(.5, bp, ep):.0f} s")
print(f"  low-fraction life: true {life(p_low, beta_true, eta_true):.1f} s, "
      f"discarding {life(p_low, bp, ep):.1f} s")
print(f"Early-stop limit, computed at c = 0.0001: k = {k_small:.5f}, "
      f"lambda/c = {lam_small / 1e-4:.5f}")
print(f"Golden ratio: {golden:.5f}; predicted lambda/c: "
      f"{golden ** (-2 / golden):.5f}")
print(f"Large random sample (200000 devices): censored shape "
      f"{large_c[0]:.4f}, eta {large_c[1]:.0f} s")
print(f"  discarding shape {large_d[0]:.4f}, eta {large_d[1]:.0f} s")
print(f"Repeated tests: {repeats}; usable: {len(records)}")
print(f"  median censored shape {medians[0]:.4f}, eta {medians[1]:.0f} s")
print(f"  median discarding shape {medians[2]:.4f}, eta {medians[3]:.0f} s")
q16, q84 = np.percentile(records[:, 1], [16, 84])
print(f"  censored eta, 16 to 84 percentiles: {q16:.0f} to {q84:.0f} s")
print(f"  discarding gives longer low-fraction life in "
      f"{100 * optimistic:.1f} % of tests")
print(f"Counterexample: {many} failures, 1 survivor at {late:.2f} "
      f"(time in units of the true eta, true shape 1)")
print(f"  eta censored {odd_c[1]:.6f}, discarding {odd_d[1]:.6f}")
print("ALL CHECKS PASSED")
```

Output:

```
True shape: 1.50; true eta: 100000 s
Stop time: 50000 s; devices: 40
Failures: 15; survivors: 25
Failure times (s):
  4931, 7650, 11066, 16574, 27622, 31681, 34343, 34752
  35104, 37879, 40646, 44540, 46782, 48523, 49433
Mean of ln(t/T) over failures: -0.64382
Lower bound on censored shape: 1.55323
Newton iterates of censored shape:
  2.329852, 1.941543, 1.678502, 1.708998, 1.709554, 1.709554
  1.709554
Sum of (t/T)^beta over all at censored fit: 32.68485
Censored fit: shape 1.7096, eta 78855 s
Discarding fit: shape 2.3069, eta 35264 s
Eta in hours: censored 21.90 h, discarding 9.80 h
Eta ratio, discarding/censored: 0.4472
Eta at fixed true shape: censored 84773 s, discarding 33197 s
Median life: censored 63639 s, discarding 30084 s
Low failure fraction: 0.01 %
Life at that fraction: censored 360.6 s, discarding 650.8 s
Sample crossing: time 3524.5 s, fraction 0.4915 %
Infinite sample: c = 0.35355, expected failed fraction 29.78 %
Infinite-sample discarding fit: k = 1.51083, lambda = 0.18251
  shape 2.2662, eta 32175 s
  crossing fraction 0.6512 %
  median life: true 78322 s, discarding 27371 s
  low-fraction life: true 215.5 s, discarding 552.7 s
Early-stop limit, computed at c = 0.0001: k = 1.61800, lambda/c = 0.55166
Golden ratio: 1.61803; predicted lambda/c: 0.55167
Large random sample (200000 devices): censored shape 1.4950, eta 100623 s
  discarding shape 2.2611, eta 32132 s
Repeated tests: 1000; usable: 1000
  median censored shape 1.5540, eta 96321 s
  median discarding shape 2.4076, eta 32273 s
  censored eta, 16 to 84 percentiles: 76712 to 136311 s
  discarding gives longer low-fraction life in 99.2 % of tests
Counterexample: 100000 failures, 1 survivor at 244.69 (time in units of the true eta, true shape 1)
  eta censored 0.999311, discarding 1.000000
ALL CHECKS PASSED
```
